**Homolytic and heterolytic bond energies of alane from one thermodynamic cycle**

The program examines the relation D_het = D_hom + IE − EA for the bond H₂Al–H. D_hom and D_het are the energies for breaking the bond into radicals and into AlH₂⁺ + H⁻, IE is the adiabatic ionisation energy of AlH₂, and EA is the electron affinity of H. It solves AlH₂ + H as one Hartree–Fock system at 50 and 100 Å and asserts that both dissociation limits agree with separate fragment calculations within 2 × 10⁻⁵ hartree, once the Coulomb attraction of the ions is added back. It also asserts that the relaxation energy of the cation equals the work of the nuclear forces within the same tolerance, and that bending AlH₂⁺ or pyramidalising AlH₃ raises the energy. A further assertion is that H⁻ lies above H in Hartree–Fock theory but below it in the coupled-cluster calculation. The frozen-core CCSD(T)/aug-cc-pVDZ output gives D_hom = 3.647 eV, IE = 6.962 eV, EA = 0.672 eV and D_het = 9.938 eV. Using the vertical ionisation energy by mistake would raise D_het by 0.835 eV. All values are electronic energies at Hartree–Fock/cc-pVDZ geometries, without zero-point energy.

## Check in Python

```python
"""Bond-breaking cycle for a metal-ligand bond M-L (gas phase).

Result under test:  D_het = D_hom + IE(M) - EA(L)
  D_hom : energy of ML -> M(radical) + L(radical)
  D_het : energy of ML -> M(+) + L(-)
  IE    : adiabatic ionisation energy of the metal fragment M
  EA    : adiabatic electron affinity of L, positive for a bound anion
Example: M = AlH2, L = H, ML = AlH3. Electronic energies, no zero-point part.
Independent road: both dissociation limits are also found by solving the
whole system AlH2 + H at large separation as one Hartree-Fock problem.
"""
import numpy as np
from scipy import constants
from scipy.linalg import block_diag
from scipy.optimize import minimize
from pyscf import gto, cc, lib
from pyscf.scf import hf, uhf

lib.num_threads(1)
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
HARTREE_KJ = (constants.physical_constants["Hartree energy"][0]
              * constants.N_A / 1000)
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10  # angstrom
SMALL, LARGE = "cc-pvdz", "aug-cc-pvdz"
AL_CORE = 5  # doubly occupied 1s, 2s, 2p orbitals of Al


def solve(atoms, charge, spin, basis):
    """Hartree-Fock solution; spin = number of unpaired electrons."""
    mol = gto.M(atom=atoms, charge=charge, spin=spin, basis=basis,
                unit="Angstrom", verbose=0)
    field = hf.RHF(mol) if spin == 0 else uhf.UHF(mol)
    field.conv_tol = 1e-10
    field.kernel()
    assert field.converged
    return field


def dihydride(length, angle):
    """AlH2 in the xy plane; angle in radians."""
    x, y = length * np.sin(angle / 2), length * np.cos(angle / 2)
    return [("Al", (0., 0., 0.)), ("H", (x, y, 0.)), ("H", (-x, y, 0.))]


def trihydride(length, lift=0.0):
    """AlH3 with threefold symmetry; lift = height of H above Al."""
    radius = np.sqrt(length**2 - lift**2)
    turns = 2 * np.pi * np.arange(3) / 3
    return [("Al", (0., 0., 0.))] + [
        ("H", (radius * np.cos(t), radius * np.sin(t), lift)) for t in turns]


def relax(shape, start, charge, spin):
    """Minimise the Hartree-Fock energy over the shape parameters."""
    found = minimize(
        lambda p: solve(shape(*p), charge, spin, SMALL).e_tot, start,
        method="BFGS", options={"eps": 1e-3, "gtol": 1e-4})
    assert np.max(np.abs(found.jac)) < 1e-3
    return found.x


def correlated(field, core):
    """Frozen-core CCSD(T) energy; one electron has no correlation."""
    electrons = field.mol.nelectron
    if electrons == 1:
        return field.e_tot
    cluster = cc.CCSD(field, frozen=core if core else None)
    cluster.conv_tol = 1e-8
    cluster.kernel()
    assert cluster.converged
    triples = cluster.ccsd_t() if electrons - 2 * core > 2 else 0.0
    return cluster.e_tot + triples


def occupied(field):
    """Occupied orbitals for spin up and spin down."""
    if np.ndim(field.mo_occ) == 1:
        orbitals = field.mo_coeff[:, field.mo_occ > 0]
        return orbitals, orbitals
    return [field.mo_coeff[s][:, field.mo_occ[s] > 0] for s in (0, 1)]


def far_apart(metal_atoms, metal, ligand, distance):
    """One Hartree-Fock problem for both fragments, H on the z axis.

    The fragment orbitals only start the iteration and select which
    orbitals are filled, so that the charge pattern is retained."""
    atoms = metal_atoms + [("H", (0., 0., distance))]
    mol = gto.M(atom=atoms, basis=LARGE, unit="Angstrom", verbose=0)
    metal_up, metal_down = occupied(metal)
    ligand_up, ligand_down = occupied(ligand)
    start = [block_diag(metal_up, ligand_down),
             block_diag(metal_down, ligand_up)]
    field = uhf.UHF(mol)
    field.conv_tol = 1e-10
    overlap = mol.intor("int1e_ovlp")

    def fill_by_character(mo_energy=None, mo_coeff=None):
        filling = np.zeros((2, mo_coeff[0].shape[1]))
        for s in (0, 1):
            weight = ((start[s].T @ overlap @ mo_coeff[s])**2).sum(axis=0)
            filling[s, np.argsort(-weight)[:start[s].shape[1]]] = 1
        return filling

    field.get_occ = fill_by_character
    field.kernel(dm0=np.array([c @ c.T for c in start]))
    assert field.converged
    return field.e_tot


# Relaxed shapes
r_parent, = relax(trihydride, [1.59], 0, 0)
r_radical, a_radical = relax(dihydride, [1.60, np.radians(118)], 0, 1)
r_cation, = relax(lambda r: dihydride(r, np.pi), [1.55], 1, 0)
parent_atoms = trihydride(r_parent)
radical_atoms = dihydride(r_radical, a_radical)
cation_atoms = dihydride(r_cation, np.pi)

# The assumed planar parent and linear cation must resist distortion.
cation_small = solve(cation_atoms, 1, 0, SMALL).e_tot
bent_small = solve(dihydride(r_cation, np.radians(170)), 1, 0, SMALL).e_tot
assert bent_small > cation_small + 1e-5
flat_small = solve(parent_atoms, 0, 0, SMALL).e_tot
lifted_small = solve(trihydride(r_parent, 0.15), 0, 0, SMALL).e_tot
assert lifted_small > flat_small + 1e-5

# Cation relaxation energy against the work done by nuclear forces
begin = np.array([a[1] for a in radical_atoms]) / BOHR
end = np.array([a[1] for a in cation_atoms]) / BOHR
nodes, weights = np.polynomial.legendre.leggauss(6)
work = 0.0
for node, weight in zip(nodes, weights):
    place = (begin + (node + 1) / 2 * (end - begin)) * BOHR
    atoms = [(a[0], tuple(p)) for a, p in zip(radical_atoms, place)]
    gradient = solve(atoms, 1, 0, SMALL).nuc_grad_method().kernel()
    work -= weight / 2 * np.sum(gradient * (end - begin))
relax_small = solve(radical_atoms, 1, 0, SMALL).e_tot - cation_small
assert abs(work - relax_small) < 2e-5  # quadrature and SCF error

# Species energies at both levels
hydrogen = [("H", (0., 0., 0.))]
fields = {
    "AlH3": solve(parent_atoms, 0, 0, LARGE),
    "AlH2": solve(radical_atoms, 0, 1, LARGE),
    "AlH2+": solve(cation_atoms, 1, 0, LARGE),
    "AlH2+ at AlH2 shape": solve(radical_atoms, 1, 0, LARGE),
    "H": solve(hydrogen, 0, 1, LARGE),
    "H-": solve(hydrogen, -1, 0, LARGE)}
hartree_fock = {name: f.e_tot for name, f in fields.items()}
coupled = {name: correlated(f, AL_CORE if "Al" in name else 0)
           for name, f in fields.items()}


def cycle(energy):
    """Homolytic energy, IE, EA and their cycle sum, in hartree."""
    d_hom = energy["AlH2"] + energy["H"] - energy["AlH3"]
    ie = energy["AlH2+"] - energy["AlH2"]
    ea = energy["H"] - energy["H-"]
    return d_hom, ie, ea, d_hom + ie - ea


hom_hf, ie_hf, ea_hf, het_hf = cycle(hartree_fock)
hom_cc, ie_cc, ea_cc, het_cc = cycle(coupled)
relax_cc = coupled["AlH2+ at AlH2 shape"] - coupled["AlH2+"]
assert relax_cc > 0
assert ea_hf < 0 < ea_cc  # correlation is what binds the hydride electron

# Both limits from the undivided system, against the fragment cycle
far_rows = []
for distance in (50.0, 100.0):
    neutral = far_apart(radical_atoms, fields["AlH2"], fields["H"], distance)
    ionic = far_apart(cation_atoms, fields["AlH2+"], fields["H-"], distance)
    coulomb = BOHR / distance
    direct_hom = neutral - hartree_fock["AlH3"]
    direct_het = ionic + coulomb - hartree_fock["AlH3"]
    # remaining quadrupole and polarisation terms are below 2e-5 hartree
    assert abs(direct_hom - hom_hf) < 2e-5
    assert abs(direct_het - het_hf) < 2e-5
    assert abs(ionic - hartree_fock["AlH3"] - het_hf) > 1e-3
    far_rows.append((distance, direct_hom, direct_het - coulomb,
                     coulomb, direct_het))

print("Geometries, HF/cc-pVDZ")
print(f"AlH3 bond length: {r_parent:.3f} angstrom")
print(f"AlH2 bond length: {r_radical:.3f} angstrom")
print(f"AlH2 bond angle: {np.degrees(a_radical):.1f} degrees")
print(f"AlH2+ bond length (linear): {r_cation:.3f} angstrom")
print("Energies, frozen-core CCSD(T)/aug-cc-pVDZ")
for name, value in coupled.items():
    print(f"E({name}): {value:.6f} hartree")
for level, values in (("CCSD(T)", (hom_cc, ie_cc, ea_cc, het_cc)),
                      ("HF", (hom_hf, ie_hf, ea_hf, het_hf))):
    for label, value in zip(("D_hom", "IE(AlH2)", "EA(H)", "D_het"), values):
        print(f"{level} {label}: {value * HARTREE_EV:.3f} eV")
print(f"CCSD(T) IE - EA: {(ie_cc - ea_cc) * HARTREE_EV:.3f} eV")
print(f"CCSD(T) D_hom: {hom_cc * HARTREE_KJ:.1f} kJ/mol")
print(f"CCSD(T) D_het: {het_cc * HARTREE_KJ:.1f} kJ/mol")
print(f"CCSD(T) cation relaxation: {relax_cc * HARTREE_EV:.3f} eV")
print(f"CCSD(T) vertical IE: {(ie_cc + relax_cc) * HARTREE_EV:.3f} eV")
print("CCSD(T) D_het if vertical IE is misused: "
      f"{(het_cc + relax_cc) * HARTREE_EV:.3f} eV")
print("Cation relaxation, HF/cc-pVDZ")
print(f"from energies: {relax_small * HARTREE_EV:.4f} eV")
print(f"from work of forces: {work * HARTREE_EV:.4f} eV")
print("Undivided system AlH2 + H, HF/aug-cc-pVDZ, relative to AlH3")
for distance, d_hom, raw, coulomb, d_het in far_rows:
    print(f"Al-H distance: {distance:.0f} angstrom")
    print(f"  neutral pair: {d_hom * HARTREE_EV:.4f} eV")
    print(f"  ion pair, uncorrected: {raw * HARTREE_EV:.4f} eV")
    print(f"  Coulomb energy added back: {coulomb * HARTREE_EV:.4f} eV")
    print(f"  ion pair, corrected: {d_het * HARTREE_EV:.4f} eV")
print(f"Fragment cycle, HF D_hom: {hom_hf * HARTREE_EV:.4f} eV")
print(f"Fragment cycle, HF D_het: {het_hf * HARTREE_EV:.4f} eV")
print("no test failed")
```

It prints:

```
Geometries, HF/cc-pVDZ
AlH3 bond length: 1.585 angstrom
AlH2 bond length: 1.597 angstrom
AlH2 bond angle: 118.5 degrees
AlH2+ bond length (linear): 1.545 angstrom
Energies, frozen-core CCSD(T)/aug-cc-pVDZ
E(AlH3): -243.739879 hartree
E(AlH2): -243.106502 hartree
E(AlH2+): -242.850642 hartree
E(AlH2+ at AlH2 shape): -242.819957 hartree
E(H): -0.499334 hartree
E(H-): -0.524029 hartree
CCSD(T) D_hom: 3.647 eV
CCSD(T) IE(AlH2): 6.962 eV
CCSD(T) EA(H): 0.672 eV
CCSD(T) D_het: 9.938 eV
HF D_hom: 2.899 eV
HF IE(AlH2): 6.712 eV
HF EA(H): -0.342 eV
HF D_het: 9.952 eV
CCSD(T) IE - EA: 6.290 eV
CCSD(T) D_hom: 351.9 kJ/mol
CCSD(T) D_het: 958.9 kJ/mol
CCSD(T) cation relaxation: 0.835 eV
CCSD(T) vertical IE: 7.797 eV
CCSD(T) D_het if vertical IE is misused: 10.773 eV
Cation relaxation, HF/cc-pVDZ
from energies: 0.9588 eV
from work of forces: 0.9588 eV
Undivided system AlH2 + H, HF/aug-cc-pVDZ, relative to AlH3
Al-H distance: 50 angstrom
  neutral pair: 2.8987 eV
  ion pair, uncorrected: 9.6639 eV
  Coulomb energy added back: 0.2880 eV
  ion pair, corrected: 9.9519 eV
Al-H distance: 100 angstrom
  neutral pair: 2.8987 eV
  ion pair, uncorrected: 9.8079 eV
  Coulomb energy added back: 0.1440 eV
  ion pair, corrected: 9.9519 eV
Fragment cycle, HF D_hom: 2.8987 eV
Fragment cycle, HF D_het: 9.9519 eV
no test failed
```
